# Orthogonal Wannier Orbitals from the Oxygen Plaquettes of a CuO2 Plane

**Setting.** Cu sites $\mathbf R=(m,n)$ form a square lattice whose spacing $a$ is the unit of length in the algebra. One oxygen lies at the middle of every bond and carries one $p$ orbital directed along the bond: $p_x$ on $x$ bonds, $p_y$ on $y$ bonds. All oxygen orbitals are orthonormal. Each Cu site carries one $d_{x^2-y^2}$ orbital, orthogonal to them. A single hole has energy 0 on Cu and $\Delta$ on oxygen, and hops between neighbouring Cu and O with amplitude of size $t_{pd}>0$. Direct oxygen-oxygen hopping is left out until the end of part (f). The lattice is infinite unless stated otherwise, and $\langle\cdots\rangle_k$ is the average over the Brillouin zone, $\int d^2k/(2\pi)^2$.

For numbers, take the round model values $a=4$ angstrom, $t_{pd}=1$ eV and $\Delta=3$ eV.

## Part (a): the plaquette orbitals

**Question.** Find the normalized oxygen combination $P_{\mathbf R}$ that couples to the $d$ orbital at $\mathbf R$. Calculate the overlaps of these combinations and the norm of their Bloch sums.

**Answer.** The $d$ orbital has positive lobes along $x$ and negative lobes along $y$. Let each $p$ orbital have its positive lobe towards $+x$ or $+y$. The oxygen at $+\hat x/2$ then turns its negative lobe to the Cu atom and meets a positive $d$ lobe: the sign is $-$. At $-\hat x/2$ it is $+$. On the $y$ axis the $d$ lobes are negative, so the signs are $+$ at $+\hat y/2$ and $-$ at $-\hat y/2$. Now reverse the sign of every $p_y$ and every $d$ orbital. This changes no physical result, and the hopping from the Cu site at the origin becomes

$$H_{pd}|d_0\rangle=t_{pd}\left[p(\tfrac{\hat x}{2})+p(\tfrac{\hat y}{2})-p(-\tfrac{\hat x}{2})-p(-\tfrac{\hat y}{2})\right].$$

The bracket has squared norm 4. The normalized combination is therefore

$$P_{\mathbf R}=\tfrac12\left[p(\mathbf R+\tfrac{\hat x}{2})+p(\mathbf R+\tfrac{\hat y}{2})-p(\mathbf R-\tfrac{\hat x}{2})-p(\mathbf R-\tfrac{\hat y}{2})\right],$$

and $H_{pd}|d_{\mathbf R}\rangle=2t_{pd}|P_{\mathbf R}\rangle$.

Neighbouring plaquettes share one oxygen, which enters one of them with $+\tfrac12$ and the other with $-\tfrac12$. Their overlap is $-\tfrac14$. More distant plaquettes share no oxygen and have zero overlap.

Define $P_{\mathbf k}=N^{-1/2}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}P_{\mathbf R}$, and define oxygen Bloch sums $p_{x\mathbf k},p_{y\mathbf k}$ with the phase $e^{i\mathbf k\cdot\mathbf r}$ taken at the true oxygen position $\mathbf r$. Shifting the phase from $\mathbf R$ to $\mathbf R\pm\hat x/2$ gives factors $e^{\mp ik_x/2}$, so the $x$ part is $\tfrac12(e^{-ik_x/2}-e^{ik_x/2})p_{x\mathbf k}$. The $y$ part is similar, and

$$P_{\mathbf k}=-i\left[\sin\tfrac{k_x}{2}\,p_{x\mathbf k}+\sin\tfrac{k_y}{2}\,p_{y\mathbf k}\right].$$

Its squared norm is

$$A_{\mathbf k}=\sin^2\tfrac{k_x}{2}+\sin^2\tfrac{k_y}{2}=1-\tfrac12(\cos k_x+\cos k_y).$$

The second form is also the Fourier sum of the overlaps: 1 from the site itself and $-\tfrac14(2\cos k_x+2\cos k_y)$ from the neighbours.

## Part (b): orthogonalization

**Question.** Construct orthonormal orbitals $\phi_{\mathbf R}$ by normalizing each $P_{\mathbf k}$ with a positive factor. Express both the overlap $\lambda(\mathbf R)=\langle\phi_0|P_{\mathbf R}\rangle$ and the expansion coefficients $\beta(\mathbf R)$ in $\phi_0=\sum_{\mathbf R}\beta(\mathbf R)P_{\mathbf R}$ as zone averages. Is the point $\mathbf k=0$ harmful?

**Answer.** Bloch sums at different $\mathbf k$ are orthogonal, so only their length needs correction:

$$\phi_{\mathbf k}=A_{\mathbf k}^{-1/2}P_{\mathbf k},\qquad \phi_{\mathbf R}=N^{-1/2}\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf R}\phi_{\mathbf k}.$$

Since $P_{\mathbf R}=N^{-1/2}\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf R}P_{\mathbf k}$ and $\langle\phi_{\mathbf k}|P_{\mathbf k}\rangle=A_{\mathbf k}^{-1/2}A_{\mathbf k}=A_{\mathbf k}^{1/2}$,

$$\lambda(\mathbf R)=\langle A_{\mathbf k}^{1/2}\cos\mathbf k\cdot\mathbf R\rangle_k .$$

The sine part has dropped out because $A_{\mathbf k}$ is even. Inserting the definition of $P_{\mathbf k}$ into $\phi_0=N^{-1/2}\sum_{\mathbf k}A_{\mathbf k}^{-1/2}P_{\mathbf k}$ gives likewise

$$\beta(\mathbf R)=\langle A_{\mathbf k}^{-1/2}\cos\mathbf k\cdot\mathbf R\rangle_k .$$

Near $\mathbf k=0$, $A_{\mathbf k}\approx k^2/4$ and the factor $A_{\mathbf k}^{-1/2}$ grows as $2/k$. The area element $k\,dk$ makes this integrable, so the infinite lattice has a well-defined answer.

A finite periodic lattice differs. There $\mathbf k=0$ is one of the allowed points and $P_{\mathbf k=0}=0$: in $\sum_{\mathbf R}P_{\mathbf R}$ every oxygen occurs once with each sign. At every other $\mathbf k$, $A_{\mathbf k}>0$. Hence $N$ plaquettes supply $N-1$ independent orbitals; the numerical rank for $6\times6$ plaquettes is 35.

The two coefficient sets are linked. Writing $A^{1/2}=A\,A^{-1/2}$ and transforming the product gives

$$\lambda(\mathbf R)=\beta(\mathbf R)-\tfrac14\sum_{\boldsymbol\delta}\beta(\mathbf R+\boldsymbol\delta),$$

where $\boldsymbol\delta$ runs over the four nearest-neighbour vectors.

## Part (c): the coefficients

**Question.** Obtain $\lambda(\mathbf R)$ as a series that can be summed by hand, find its sign for $\mathbf R\neq0$, and give values for the first shells. Is $\lambda(0)$ an amplitude or a probability? How much of $\phi_0$ lies on its own four oxygens?

**Answer.** Put $u=\tfrac12(\cos k_x+\cos k_y)=\tfrac14\sum_{\boldsymbol\delta}e^{i\mathbf k\cdot\boldsymbol\delta}$. Then $|u|\le1$ and

$$A_{\mathbf k}^{1/2}=(1-u)^{1/2}=1-\tfrac12u-\tfrac18u^2-\tfrac1{16}u^3-\tfrac5{128}u^4-\cdots$$

All coefficients after the first are negative, and the sum of their magnitudes is finite, so the series may be averaged term by term. Multiplying out $u^s$ produces one exponential for each walk of $s$ nearest-neighbour steps. The average with $\cos\mathbf k\cdot\mathbf R$ selects walks from 0 to $\mathbf R=(m,n)$, and gives $W_s(m,n)/4^s$, where $W_s$ is their number.

To count them, follow $x+y$ and $x-y$. Every step changes each of these by $\pm1$, and the four steps realize the four sign pairs once each. The two coordinates are therefore independent one-dimensional walks:

$$W_s(m,n)=\binom{s}{(s+m+n)/2}\binom{s}{(s+m-n)/2},$$

with $s\ge|m|+|n|$ and $s$ of the same parity as $m+n$; otherwise $W_s=0$.

For the home site,

$$\lambda(0)=1-\frac18\cdot\frac4{16}-\frac5{128}\cdot\frac{36}{256}-\cdots,$$

with partial sums 0.9688 and 0.9633. Walks up to eight steps give 0.9603, and walks up to 4000 steps give 0.9581. The slow approach follows from Stirling's formula: the series coefficient falls as $s^{-3/2}$ and the return fraction $W_s/4^s$ as $s^{-1}$, so the remainder after $s$ steps falls as $s^{-3/2}$.

For a nearest neighbour the first two terms are

$$\lambda(1,0)=-\frac12\cdot\frac14-\frac1{16}\cdot\frac9{64}-\cdots .$$

The leading term, $-\tfrac18$, is half the original overlap. For any $\mathbf R\ne0$ the constant 1 does not contribute, while some walks reach $\mathbf R$; hence $\lambda(\mathbf R)<0$.

The following values come from Gauss-Legendre quadrature over the zone, with 300 points per direction crowded towards $\mathbf k=0$.

| $(m,n)$ | $\lambda$ | $\beta$ |
|---|---:|---:|
| (0,0) | 0.9581 | 1.2858 |
| (1,0) | −0.1401 | 0.3277 |
| (1,1) | −0.0235 | 0.2101 |
| (2,0) | −0.0137 | 0.1650 |
| (2,1) | −0.0069 | 0.1396 |

The link found in (b) can be followed in the first row: $1.2858-0.3277=0.9581$, since the four neighbours have equal $\beta$.

The number 0.96 is thus an amplitude. The corresponding probability is $\lambda(0)^2=0.918$. Because the $\phi_{\mathbf R}$ span the same space as the plaquettes,

$$\sum_{\mathbf R}\lambda(\mathbf R)^2=\langle P_0|P_0\rangle=1 .$$

In this decomposition of $P_0$, the home orbital takes 0.918, the four nearest orbitals together $4(0.1401)^2=0.0785$, and all others about 0.004. The $\beta(\mathbf R)$ have no such probability meaning, because they multiply orbitals that overlap.

For the oxygen content of $\phi_0$, note that the oxygen at $\mathbf R+\hat x/2$ belongs to $P_{\mathbf R}$ with $+\tfrac12$ and to $P_{\mathbf R+\hat x}$ with $-\tfrac12$. Its amplitude is

$$a_x(\mathbf R+\tfrac{\hat x}{2})=\tfrac12[\beta(\mathbf R)-\beta(\mathbf R+\hat x)].$$

At the home plaquette this is $\tfrac12(1.2858-0.3277)=0.479$, which equals $\lambda(0)/2$ by the link at $\mathbf R=0$. The other three home oxygens have the same magnitude by symmetry. Their total weight is $4[\lambda(0)/2]^2=\lambda(0)^2=0.918$. About 8 percent of the orbital lies outside its own plaquette. The next amplitudes are 0.081 at $(\tfrac32,0)$ and 0.059 at $(\tfrac12,1)$.

## Part (d): why this orthogonalization?

**Question.** Other orthonormal sets span the same space. In what sense is the positive factor $A_{\mathbf k}^{-1/2}$ the best choice?

**Answer.** Any other translation-invariant orthonormal set with one orbital per cell has $\phi'_{\mathbf k}=e^{i\theta_{\mathbf k}}\phi_{\mathbf k}$. Its home overlap satisfies

$$|\langle\phi'_0|P_0\rangle|=\left|\langle e^{-i\theta_{\mathbf k}}A_{\mathbf k}^{1/2}\rangle_k\right|\le\langle A_{\mathbf k}^{1/2}\rangle_k=\lambda(0).$$

A phase that varies over the zone makes the contributions partly cancel. The positive choice keeps the greatest overlap with the original plaquette.

The same holds for a finite set of independent plaquettes without translation symmetry. Let $S$ be their overlap matrix, with eigenvalues $s_j$. Every orthonormal set in their span is obtained from the symmetric one, built with $S^{-1/2}$, by a unitary matrix $U$. The sum of the home overlaps is $\mathrm{Tr}(U^\dagger S^{1/2})$. In the eigenbasis of $S$ this is $\sum_j(U^\dagger)_{jj}s_j^{1/2}$, and its magnitude cannot exceed $\sum_j s_j^{1/2}$ because $|U_{jj}|\le1$.

As an example, take an open cluster of $31\times31$ plaquettes with all its edge oxygens. Diagonalizing $S$ gives a mean home overlap of 0.960. Gram-Schmidt, which treats the plaquettes one after another, gives 0.903 when they are taken row by row. Its value depends on the order (0.908 when one checkerboard sublattice is taken before the other), but by the bound above it cannot exceed the symmetric value. At the central plaquette the symmetric value is 0.9581, as in the infinite lattice. The cluster mean is slightly higher because $S=1-B/4$, where $B$ connects neighbours. The series of part (c) then counts closed walks within the cluster, and near an edge there are fewer of them to subtract.

## Part (e): tails and quantum geometry

**Question.** Find the large-distance forms of $\beta$, $\lambda$ and the oxygen amplitudes. Is $\phi_0$ normalizable, and is its mean square radius finite? Could another choice of Bloch phases change the second answer?

**Answer.** The tails come from the singular point $\mathbf k=0$, since $A_{\mathbf k}$ is smooth and positive elsewhere. With $A_{\mathbf k}^{-1/2}\approx2/k$,

$$\beta(\mathbf R)\to\int\frac{d^2k}{(2\pi)^2}\frac{2}{k}e^{i\mathbf k\cdot\mathbf R}
=\frac1\pi\int_0^\infty J_0(kR)\,dk=\frac1{\pi R}.$$

The angular integral supplied $2\pi J_0(kR)$, and $\int_0^\infty J_0(z)\,dz=1$. For the overlap, use $k/2=(k^2/4)(2/k)$ and replace $k^2$ by $-\nabla^2$:

$$\lambda(\mathbf R)\to-\frac14\nabla^2\frac1{\pi R}=-\frac1{4\pi R^3},$$

because in two dimensions $\nabla^2R^{-1}=2R^{-3}-R^{-3}=R^{-3}$. The next terms in the expansion of $A_{\mathbf k}$ contain two more powers of $k$, and so give corrections of relative order $R^{-2}$. At $(20,0)$ the computed $\lambda$ and $\beta$ are 1.0035 and 1.0003 times their asymptotic forms.

The oxygen amplitudes are half-differences of $\beta$, which become derivatives far away:

$$a_x(\mathbf r)\to-\frac12\frac{\partial}{\partial x}\frac1{\pi r}=\frac{x}{2\pi r^3},\qquad a_y(\mathbf r)\to\frac{y}{2\pi r^3}.$$

There is one oxygen of each kind per unit area, so the weight density is $(x^2+y^2)/(4\pi^2r^6)=1/(4\pi^2r^4)$. The weight beyond a large radius $r$ is

$$\int_r^\infty\frac{2\pi r'\,dr'}{4\pi^2r'^4}=\frac1{4\pi r^2},$$

which vanishes as $r\to\infty$: the orbital is normalizable. The second moment inside radius $r$, however, grows as

$$M(r)\simeq\text{constant}+\int^r\frac{r'^2\,2\pi r'\,dr'}{4\pi^2r'^4}=\text{constant}+\frac{\ln r}{2\pi}.$$

The mean square radius is infinite, although the divergence is slow. With $a=4$ angstrom, direct sums over the oxygen amplitudes give 9.71, 11.46 and 13.22 angstrom² inside 10, 20 and 40 spacings. The growth from 10 to 40 spacings is 3.51 angstrom², against $16\ln4/(2\pi)=3.53$ angstrom² from the asymptotic law.

The cause is visible in the normalized oxygen vector

$$\mathbf u_{\mathbf k}=A_{\mathbf k}^{-1/2}\left(\sin\tfrac{k_x}{2},\sin\tfrac{k_y}{2}\right)\to\frac{\mathbf k}{k}.$$

It points away from $\mathbf k=0$ in every direction and turns once when $\mathbf k$ goes round that point, so it has no limit there. Position acts as a derivative with respect to $\mathbf k$, and the second moment is $\langle|\nabla_{\mathbf k}\mathbf u|^2\rangle_k$. A unit vector that turns by $d\varphi$ over a path $k\,d\varphi$ has $|\nabla_{\mathbf k}\mathbf u|^2=1/k^2$. The average contains $(2\pi)^{-1}\int dk/k$, the same logarithm.

Now multiply $\mathbf u$ by a smooth phase $e^{i\theta_{\mathbf k}}$. Since $\mathbf u$ is real and of unit length, $\mathbf u\cdot\partial\mathbf u=0$; the cross terms vanish and

$$|\nabla_{\mathbf k}(e^{i\theta}\mathbf u)|^2=|\nabla_{\mathbf k}\mathbf u|^2+|\nabla_{\mathbf k}\theta|^2 .$$

The phase can only add to the spread. This remains true of a phase that is singular at $\mathbf k=0$, because the identity holds at every other point. The first term is the trace of the quantum metric, a property of the state and not of its phase. The divergence thus belongs to the chosen one-orbital space.

## Part (f): the copper-oxygen coupling

**Question.** Write the Cu-O hopping in terms of $\phi_{\mathbf R}$ and find the one-hole bands. What error results if the coupling is cut after nearest neighbours? When does the reduction to $d$ and $\phi$ fail?

**Answer.** Expanding $P_0$ in the orthonormal orbitals gives

$$H_{pd}|d_0\rangle=2t_{pd}|P_0\rangle=\sum_{\mathbf R}2t_{pd}\lambda(\mathbf R)|\phi_{\mathbf R}\rangle .$$

The coupling is 1.916 eV on site, −0.280 eV to each nearest neighbour at 4 angstrom, and −0.047 eV to each diagonal neighbour. Its Fourier sum is $V_{\mathbf k}=2t_{pd}A_{\mathbf k}^{1/2}$. The $2\times2$ problem with levels 0 and $\Delta$ has the energies

$$E_\pm=\frac\Delta2\pm\sqrt{\frac{\Delta^2}{4}+4t_{pd}^2A_{\mathbf k}} .$$

The oxygen combination orthogonal to $\phi_{\mathbf k}$, with vector $\mathbf w_{\mathbf k}=A_{\mathbf k}^{-1/2}(\sin\frac{k_y}{2},-\sin\frac{k_x}{2})$, does not couple to copper and stays at $\Delta$.

At $(\pi,\pi)$, $A=2$ and $E_\pm=1.5\pm\sqrt{2.25+8}$, or −1.702 and 4.702 eV. At $(\pi,0)$, $A=1$ and $E_\pm=1.5\pm2.5$, or −1 and 4 eV. Diagonalizing the original three-orbital matrix gives these same energies and a third level at 3 eV.

Keeping only the on-site and nearest-neighbour couplings gives

$$V(\pi,\pi)=1.9162+4(0.2802)=3.037\ \text{eV},$$

which is 7 percent above the full value $2\sqrt2=2.828$ eV. At $\mathbf k=0$ the cut coupling is $1.9162-4(0.2802)=0.795$ eV, where the full one is zero. The lower band there falls to $1.5-\sqrt{2.25+0.795^2}=-0.20$ eV instead of 0. The missing part is the sum of the many small negative couplings at larger distance, since $\sum_{\mathbf R}\lambda(\mathbf R)=A_{\mathbf k=0}^{1/2}=0$. All omitted $\lambda(\mathbf R)$ have the same sign, so they add without cancellation at $\mathbf k=0$, and the error in the coupling is largest there. The error in the band energy need not follow this order. At $(\pi,\pi)$ the cut coupling gives $1.5-\sqrt{2.25+3.037^2}=-1.887$ eV instead of −1.702 eV, a shift of 0.19 eV, nearly the same as at $\mathbf k=0$. For large $\Delta$ the lower level is about $-V^2/\Delta$. The error in $V^2$ is 0.63 eV² at $\mathbf k=0$ and 1.22 eV² at $(\pi,\pi)$, so the energy error is then larger at the zone corner.

The reduction is exact when all oxygen levels are equal and there is no direct oxygen-oxygen hopping. Suppose such hopping adds a real matrix element $w_{\mathbf k}$ between $p_{x\mathbf k}$ and $p_{y\mathbf k}$. Between $\mathbf u_{\mathbf k}$ and $\mathbf w_{\mathbf k}$ it gives

$$w_{\mathbf k}\,\frac{\sin^2(k_y/2)-\sin^2(k_x/2)}{A_{\mathbf k}} .$$

This vanishes on the diagonals $k_x=\pm k_y$, but elsewhere it mixes the third band with $\phi_{\mathbf k}$ wherever $w_{\mathbf k}\neq0$. The orbital $\phi_{\mathbf R}$ is still well defined, but the two-band description is then no longer closed. The same hopping also shifts the level of $\phi_{\mathbf k}$ by $2w_{\mathbf k}\sin(k_x/2)\sin(k_y/2)/A_{\mathbf k}$. In cuprates the oxygen-oxygen hopping is roughly half of $t_{pd}$, so the bands above are those of the model and not of a real CuO$_2$ plane. With a nearest-neighbour hopping of size 0.5 eV, $|w_{\mathbf k}|=2\,|\sin(k_x/2)\sin(k_y/2)|$ eV, the lower band moves by up to 0.4 to 0.7 eV, depending on the sign of the hopping. Nearly all of this comes from the level shift; the mixing with the third band changes the lower band by only about 0.02 eV.

In the Zhang-Rice construction, a hole in $\phi_{\mathbf R}$ forms a singlet with the hole on the Cu site at $\mathbf R$. The coefficients found here fix the oxygen orbital in that state. Its energy, and the admixture of configurations with both holes on copper or both on oxygen, also depend on the interactions between holes, which this one-hole model leaves out.
